# Which surface roughness does a laser detector at 60 degrees see?: test program

```python
"""
Result under test: light of wavelength lam at normal incidence, scattered to
first order in surface height h and detected at angle theta from the normal,
selects the lateral roughness period lam / sin(theta).

Symbols: k = 2 pi / lam; q = lateral wavevector; n = refractive index of solid;
h(x) = surface height; w = radius where the beam field falls to 1/e.
All lengths are in nm. The electric field is parallel to the ripple grooves.
Road 1: sum of wavelets with true distances to a remote detector.
Road 2: full boundary matching on a shallow periodic surface.
"""
import numpy as np

lam = 488.0
theta = np.radians(60.0)
k = 2 * np.pi / lam
period = lam / np.sin(theta)
q_sel = k * np.sin(theta)
n_cool = 4.4 + 0.4j      # rough GaAs index near room temperature
n_hot = 4.6 + 0.9j       # rough GaAs index near growth temperature


def wavelet_scan(angle, tilt, w, periods, distance=2.0e8):
    """Detected intensity against ripple period, by explicit summation."""
    x = np.arange(-4 * w, 4 * w + 1, 40.0)
    dx = distance * np.sin(angle) - x
    dz = distance * np.cos(angle)
    r = np.hypot(dx, dz)
    wave = np.exp(-(x / w) ** 2 + 1j * k * x * np.sin(tilt))
    wave = wave * np.exp(1j * k * (r - distance)) / np.sqrt(r)
    ripple = np.cos(2 * np.pi * x[None, :] / periods[:, None])
    return np.abs(ripple @ wave) ** 2


def solve_surface(coeffs, base_period, n, orders):
    """Reflected and transmitted amplitudes for a periodic surface.
    coeffs[m] is the complex Fourier coefficient of h for m > 0."""
    m = np.arange(-orders, orders + 1)
    q0 = 2 * np.pi / base_period
    q = m * q0
    kz_up = np.sqrt(k**2 - q**2 + 0j)
    kz_down = np.sqrt(n**2 * k**2 - q**2 + 0j)
    points = 4 * len(m)
    x = np.arange(points) * base_period / points
    h = np.zeros(points)
    slope = np.zeros(points)
    for j, c in coeffs.items():
        term = c * np.exp(1j * j * q0 * x)
        h += 2 * term.real
        slope += 2 * (1j * j * q0 * term).real
    X, H, S = x[:, None], h[:, None], slope[:, None]
    up = np.exp(1j * (q * X + kz_up * H))
    down = np.exp(1j * (q * X - kz_down * H))
    up_d = 1j * (kz_up - S * q) * up / k
    down_d = 1j * (-kz_down - S * q) * down / k
    inc = np.exp(-1j * k * h)
    matrix = np.block([[up, -down], [up_d, -down_d]])
    rhs = np.concatenate([-inc, 1j * inc])
    sol = np.linalg.lstsq(matrix, rhs, rcond=None)[0]
    return m, sol[:len(m)], sol[len(m):], kz_up, kz_down


def first_order_amplitude(h_q, q, n):
    kz_up = np.sqrt(k**2 - q**2 + 0j)
    kz_down = np.sqrt(n**2 * k**2 - q**2 + 0j)
    t = 2 / (1 + n)
    return 1j * (n**2 - 1) * k**2 * t * h_q / (kz_up + kz_down)


def power_fraction(amplitude):
    """Share of incident power sent into the beam at theta."""
    return abs(amplitude) ** 2 * np.cos(theta)


def ripple_power(a, n, diffraction_order):
    """Full-solver power at theta from a ripple of amplitude a whose
    period is diffraction_order times the selected period."""
    m, R, _, _, _ = solve_surface({1: a / 2}, diffraction_order * period,
                                  n, 12 * diffraction_order)
    return power_fraction(R[m == diffraction_order][0])


# --- Road 1: which ripple period lights up the detector? ---
w_test = 20000.0
step = 0.1
scan_peak = None
for deg, tilt_deg in [(60, 0), (50, 0), (75, 0), (60, 1), (60, -1)]:
    ang, tilt = np.radians(deg), np.radians(tilt_deg)
    grid = np.arange(450.0, 700.0, step)
    signal = wavelet_scan(ang, tilt, w_test, grid)
    peak = grid[np.argmax(signal)]
    expected = lam / (np.sin(ang) - np.sin(tilt))
    assert abs(peak - expected) < 1.5 * step   # limited by the scan step
    if (deg, tilt_deg) == (60, 0):
        scan_peak = peak
        above = grid[signal > signal.max() / 2]
        width_q = 2 * np.pi / above[0] - 2 * np.pi / above[-1]
        width_rule = 2 * np.sqrt(2 * np.log(2)) / w_test
        assert abs(width_q / width_rule - 1) < 0.05   # scan step again
        scan_width = above[-1] - above[0]

# --- Road 2: energy balance of the solver for a lossless solid ---
m, R, T, ku, kd = solve_surface({1: 5.0}, period, 4.4, 12)
energy = np.sum(abs(R)**2 * ku.real + abs(T)**2 * kd.real) / k
assert abs(energy - 1) < 1e-5

# --- Road 2: mixed roughness, harmonics 1..7 of four selected periods ---
def mixed(scale, keep_selected):
    return {j: 0.5 * scale * np.exp(1j * j**2) for j in range(1, 8)
            if keep_selected or j != 4}

def mixed_signal(scale, keep_selected, n):
    m, R, _, _, _ = solve_surface(mixed(scale, keep_selected),
                                  4 * period, n, 20)
    return R[m == 4][0]

for n in (1.5, n_hot):
    full = mixed_signal(0.02, True, n)
    rule = first_order_amplitude(mixed(0.02, True)[4], q_sel, n)
    assert abs(full / rule - 1) < 0.01     # second-order remainder
    small = abs(mixed_signal(0.02, False, n))
    double = abs(mixed_signal(0.04, False, n))
    assert small < 0.01 * abs(full)
    assert abs(double / small - 4) < 0.12  # quadratic: no first-order part
left_over = abs(mixed_signal(1.0, False, n_hot)
                / mixed_signal(1.0, True, n_hot)) ** 2

# --- Ripple signal and its growth with amplitude ---
rule_hot = power_fraction(first_order_amplitude(0.5, q_sel, n_hot))
rule_cool = power_fraction(first_order_amplitude(0.5, q_sel, n_cool))
assert abs(ripple_power(1.0, n_hot, 1) / rule_hot - 1) < 0.02
ratio1 = ripple_power(1.0, n_hot, 1) / ripple_power(0.5, n_hot, 1)
ratio2 = ripple_power(1.0, n_hot, 2) / ripple_power(0.5, n_hot, 2)
assert abs(ratio1 / 4 - 1) < 0.03
assert abs(ratio2 / 16 - 1) < 0.03

# --- Sizes of neglected effects ---
one_deg = np.radians(1.0)
low = lam / np.sin(theta + one_deg)
high = lam / np.sin(theta - one_deg)
linear_shift = period / np.tan(theta) * one_deg
assert abs((high - low) / 2 / linear_shift - 1) < 0.01
tilt_plus = lam / (np.sin(theta) - np.sin(one_deg))
tilt_minus = lam / (np.sin(theta) + np.sin(one_deg))
w_real = 5.0e5
spot_width = period**2 / (2 * np.pi) * 2 * np.sqrt(2 * np.log(2)) / w_real
gas_excess = 1.4e-4      # rough n - 1 of hydrogen at one atmosphere, 0 C
gas_shift = period / (1 + gas_excess) - period

print(f"laser wavelength: {lam:.1f} nm")
print(f"detection angle from normal: {np.degrees(theta):.1f} deg")
print(f"sin(theta): {np.sin(theta):.5f}")
print(f"light wavenumber k: {k:.6f} rad/nm")
print(f"selected lateral wavevector q: {q_sel:.6f} rad/nm")
print(f"selected period, formula: {period:.2f} nm")
print(f"selected period, wavelet sum: {scan_peak:.1f} nm")
print(f"wavelet-sum beam radius w: {w_test / 1000:.1f} um")
print(f"wavelet-sum full width at half maximum: {scan_width:.1f} nm")
print(f"energy balance of lossless test: {energy:.8f}")
print(f"rough GaAs index, cool: {n_cool.real:.1f} + {n_cool.imag:.1f} i")
print(f"rough GaAs index, hot: {n_hot.real:.1f} + {n_hot.imag:.1f} i")
print(f"power share at 60 deg, 1 nm ripple, hot, formula: {rule_hot:.3e}")
print(f"power share at 60 deg, 1 nm ripple, cool, formula: {rule_cool:.3e}")
print(f"hot/cool signal ratio: {rule_hot / rule_cool:.3f}")
print(f"period accepted at 61 deg: {low:.1f} nm")
print(f"period accepted at 59 deg: {high:.1f} nm")
print(f"linear estimate of shift per degree: {linear_shift:.2f} nm")
print(f"period for beam tilt +1 deg: {tilt_plus:.1f} nm")
print(f"period for beam tilt -1 deg: {tilt_minus:.1f} nm")
print(f"example beam radius w: {w_real / 1e6:.2f} mm")
print(f"period width (FWHM) from that spot: {spot_width:.2f} nm")
print(f"rough hydrogen index excess, 1 atm: {gas_excess:.1e}")
print(f"period shift from hydrogen: {gas_shift:.3f} nm")
print(f"double period, second-order source: {2 * period:.1f} nm")
for a in (1.0, 5.0, 20.0):
    p1 = ripple_power(a, n_hot, 1)
    p2 = ripple_power(a, n_hot, 2)
    print(f"amplitude {a:.0f} nm: full power share, selected period: {p1:.3e}")
    print(f"  first-order formula / full: {rule_hot * a**2 / p1:.4f}")
    print(f"  double-period / selected-period power: {p2 / p1:.3e}")
print(f"growth of power on doubling amplitude, first order: {ratio1:.3f}")
print(f"growth of power on doubling amplitude, second order: {ratio2:.3f}")
print(f"mixed roughness, 1 nm per component: power left without "
      f"selected one: {left_over:.3e}")
print("all assertions hold")
```

Output:

```
laser wavelength: 488.0 nm
detection angle from normal: 60.0 deg
sin(theta): 0.86603
light wavenumber k: 0.012875 rad/nm
selected lateral wavevector q: 0.011150 rad/nm
selected period, formula: 563.49 nm
selected period, wavelet sum: 563.5 nm
wavelet-sum beam radius w: 20.0 um
wavelet-sum full width at half maximum: 5.8 nm
energy balance of lossless test: 1.00000000
rough GaAs index, cool: 4.4 + 0.4 i
rough GaAs index, hot: 4.6 + 0.9 i
power share at 60 deg, 1 nm ripple, hot, formula: 4.382e-05
power share at 60 deg, 1 nm ripple, cool, formula: 4.161e-05
hot/cool signal ratio: 1.053
period accepted at 61 deg: 558.0 nm
period accepted at 59 deg: 569.3 nm
linear estimate of shift per degree: 5.68 nm
period for beam tilt +1 deg: 575.1 nm
period for beam tilt -1 deg: 552.4 nm
example beam radius w: 0.50 mm
period width (FWHM) from that spot: 0.24 nm
rough hydrogen index excess, 1 atm: 1.4e-04
period shift from hydrogen: -0.079 nm
double period, second-order source: 1127.0 nm
amplitude 1 nm: full power share, selected period: 4.381e-05
  first-order formula / full: 1.0001
  double-period / selected-period power: 3.221e-05
amplitude 5 nm: full power share, selected period: 1.093e-03
  first-order formula / full: 1.0027
  double-period / selected-period power: 8.059e-04
amplitude 20 nm: full power share, selected period: 1.680e-02
  first-order formula / full: 1.0434
  double-period / selected-period power: 1.307e-02
growth of power on doubling amplitude, first order: 4.000
growth of power on doubling amplitude, second order: 15.999
mixed roughness, 1 nm per component: power left without selected one: 1.463e-04
all assertions hold
```
